# Bogoliubov-de Gennes equations: mean-field derivation, energy pairing, density and pair potential: verification in Python

```python
"""Bogoliubov-de Gennes (BdG) equations for a contact attraction -g n_up n_down.

Result under test, with H0 = h + W, W = -g n/2 and f = 1/(exp(E/kT)+1):
    H0 u + D v = E u,      conj(D) u - conj(H0) v = E v,
    (u, v; E) has the partner (-conj(v), conj(u); -E),
    n = 2 sum_{E>0} [|u|^2 f + |v|^2 (1-f)],
    D = g <psi_up psi_down> = g sum_{E>0} u conj(v) (1-2f).
h: one-body operator measured from the chemical potential; W: Hartree field;
D: pair potential; n: density of both spins; u, v: mode amplitudes.
Small test systems use dimensionless energies; the ring uses eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import root
from scipy.special import expit, logsumexp


def bdg_matrix(h, pair):
    return np.block([[h, np.diag(pair)], [np.diag(np.conj(pair)), -np.conj(h)]])


def bdg_solve(h, pair):
    """Positive-energy half of the spectrum with its amplitudes."""
    energy, vec = np.linalg.eigh(bdg_matrix(h, pair))
    m = len(h)
    return energy[m:], vec[:m, m:], vec[m:, m:]


def bdg_averages(energy, u, v, kT):
    """Density of both spins and <psi_up psi_down> on every site."""
    f = expit(-energy / kT)
    density = 2 * (abs(u)**2 @ f + abs(v)**2 @ (1 - f))
    return density, (u * np.conj(v)) @ (1 - 2 * f)


def annihilation_operators(modes):
    lower, sign = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
    result = []
    for m in range(modes):
        op = np.eye(1)
        for j in range(modes):
            op = np.kron(op, sign if j < m else lower if j == m else np.eye(2))
        result.append(op)
    return result


# ---------- Exact Fock space of three sites with two spins ----------
M = 3
ops = annihilation_operators(2 * M)
up, dn = ops[:M], ops[M:]
n_up = [c.T @ c for c in up]
n_dn = [c.T @ c for c in dn]


def fock_quadratic(h, pair):
    H = np.zeros((4**M, 4**M), complex)
    for i in range(M):
        for j in range(M):
            H += h[i, j] * (up[i].T @ up[j] + dn[i].T @ dn[j])
        create = pair[i] * up[i].T @ dn[i].T
        H += create + create.conj().T
    return H


def thermal_state(H, kT):
    energy, vec = np.linalg.eigh(H)
    logp = -energy / kT - logsumexp(-energy / kT)
    return (vec * np.exp(logp)) @ vec.conj().T, logp


rng = np.random.default_rng(4)
A = rng.normal(size=(M, M)) + 1j * rng.normal(size=(M, M))
h_rand = (A + A.conj().T) / 2
pair_rand = rng.normal(size=M) + 1j * rng.normal(size=M)
kT_small = 0.4
H_fock = fock_quadratic(h_rand, pair_rand)

# Equations of motion of the field operators
for i in range(M):
    rhs_up = sum(h_rand[i, j] * up[j] for j in range(M)) + pair_rand[i] * dn[i].T
    rhs_dn = sum(h_rand[i, j] * dn[j] for j in range(M)) - pair_rand[i] * up[i].T
    assert np.allclose(up[i] @ H_fock - H_fock @ up[i], rhs_up, atol=1e-12)
    assert np.allclose(dn[i] @ H_fock - H_fock @ dn[i], rhs_dn, atol=1e-12)

# Whole many-body spectrum from independent quasiparticles
E_s, u_s, v_s = bdg_solve(h_rand, pair_rand)
levels = np.array([np.trace(h_rand).real - E_s.sum()])
for e in np.repeat(E_s, 2):
    levels = np.concatenate([levels, levels + e])
exact_levels = np.linalg.eigvalsh(H_fock)
err_levels = np.max(abs(np.sort(levels) - exact_levels))
assert err_levels < 1e-10

# Thermal density and pair average from the many-body density matrix
rho, _ = thermal_state(H_fock, kT_small)
mean = lambda op: np.trace(rho @ op)
nu = np.array([mean(x).real for x in n_up])
nd = np.array([mean(x).real for x in n_dn])
F_fock = np.array([mean(up[i] @ dn[i]) for i in range(M)])
n_bdg, F_bdg = bdg_averages(E_s, u_s, v_s, kT_small)
err_density = np.max(abs(nu + nd - n_bdg))
err_pair = np.max(abs(F_fock - F_bdg))
assert err_density < 1e-10 and err_pair < 1e-10
assert np.allclose(nu, nd, atol=1e-10)
E_all, X_all = np.linalg.eigh(bdg_matrix(h_rand, pair_rand))
n_all = 2 * abs(X_all[:M])**2 @ expit(-E_all / kT_small)
assert np.allclose(n_all, nu + nd, atol=1e-10)

# Factorization of the four-operator average
double = np.array([mean(n_up[i] @ n_dn[i]).real for i in range(M)])
assert np.allclose(double, nu * nd + abs(F_fock)**2, atol=1e-10)
assert np.max(abs(F_fock)**2) > 1e-3

# ---------- Particle-hole pairing and its conditions ----------
partner = np.vstack([-v_s.conj(), u_s.conj()])
residual = bdg_matrix(h_rand, pair_rand) @ partner + partner * E_s
assert np.max(abs(residual)) < 1e-10

zeeman = np.diag([0.5, 0.1, -0.2])
reduced = np.block([[h_rand + zeeman, np.diag(pair_rand)],
                    [np.diag(pair_rand.conj()), -(h_rand - zeeman).conj()]])
E_red = np.linalg.eigvalsh(reduced)
asymmetry = np.max(abs(E_red + E_red[::-1]))
assert asymmetry > 1e-2

B = rng.normal(size=(2 * M, 2 * M)) + 1j * rng.normal(size=(2 * M, 2 * M))
h_spin = (B + B.conj().T) / 2          # includes Zeeman and spin mixing
zero = np.zeros((M, M))
D_full = np.block([[zero, np.diag(pair_rand)], [-np.diag(pair_rand), zero]])
full = np.block([[h_spin, D_full], [-D_full.conj(), -h_spin.conj()]])
E_full, X_full = np.linalg.eigh(full)
swap = np.vstack([X_full[2 * M:].conj(), X_full[:2 * M].conj()])
err_full = np.max(abs(full @ swap + swap * E_full))
assert err_full < 1e-10

# Two sites with opposite pair potentials, tuned to zero energy
E_zero = np.linalg.eigvalsh(bdg_matrix(np.array([[0., 1.], [1., 0.]]),
                                     np.array([1., -1.])))
zero_modes = int(np.sum(abs(E_zero) < 1e-10))
assert zero_modes == 2

# ---------- Stationary free energy of the interacting three-site ring ----------
g_s, kT_s = 4.0, 0.2
h_ring3 = np.diag([2.3, 2.0, 1.8]).astype(complex)
for i in range(M):
    j = (i + 1) % M
    h_ring3[i, j] += -np.exp(0.1j)
    h_ring3[j, i] += -np.exp(-0.1j)
W_s, D_s = -g_s * np.ones(M) / 2, np.ones(M, complex)
for _ in range(5000):
    E_i, u_i, v_i = bdg_solve(h_ring3 + np.diag(W_s), D_s)
    n_i, F_i = bdg_averages(E_i, u_i, v_i, kT_s)
    change = max(np.max(abs(-g_s * n_i / 2 - W_s)), np.max(abs(g_s * F_i - D_s)))
    W_s, D_s = -g_s * n_i / 2, g_s * F_i
    if change < 1e-12:
        break
assert change < 1e-10 and np.min(abs(D_s)) > 0.1

H_int = fock_quadratic(h_ring3, np.zeros(M))
H_int = H_int - g_s * sum(n_up[i] @ n_dn[i] for i in range(M))


def free_energy(x):
    """<H> - T S of the interacting system in a trial quadratic state."""
    trial = fock_quadratic(h_ring3 + np.diag(x[:M]), x[M:2*M] + 1j * x[2*M:])
    state, logp = thermal_state(trial, kT_s)
    return np.trace(state @ H_int).real + kT_s * np.sum(np.exp(logp) * logp)


def gradient(x, step=1e-4):
    return np.array([(free_energy(x + step * e) - free_energy(x - step * e))
                     / (2 * step) for e in np.eye(len(x))])


x_sc = np.concatenate([W_s, D_s.real, D_s.imag])
x_off = np.concatenate([W_s, 0.8 * D_s.real, 0.8 * D_s.imag])
grad_sc = np.max(abs(gradient(x_sc)))
grad_off = np.max(abs(gradient(x_off)))
assert grad_sc < 1e-6 and grad_off > 1e-3
E_i, u_i, v_i = bdg_solve(h_ring3 + np.diag(W_s), D_s)
omega_bdg = (np.trace(h_ring3).real + W_s.sum() - E_i.sum()
             - 2 * kT_s * np.sum(np.log1p(np.exp(-E_i / kT_s)))
             + np.sum(abs(D_s)**2 / g_s + W_s**2 / g_s))
omega_trial = free_energy(x_sc)
omega_exact = -kT_s * logsumexp(-np.linalg.eigvalsh(H_int) / kT_s)
assert abs(omega_bdg - omega_trial) < 1e-8
assert omega_exact < omega_trial

# ---------- Worked example: one-dimensional ring in eV and angstrom ----------
sites, a, g, mu, kT = 120, 1.0, 4.0, 0.5, 0.01
barrier_height, barrier_width = 1.0, 2.0
length = sites * a
hop = const.hbar**2 / (2 * const.m_e * (a * const.angstrom)**2) / const.e
index = np.arange(sites)
distance = a * np.minimum(index, sites - index)
kinetic = 2 * hop * np.eye(sites)
kinetic -= hop * (np.roll(np.eye(sites), 1, 0) + np.roll(np.eye(sites), -1, 0))


def solve_ring(potential):
    density, pair = np.full(sites, 0.3), np.full(sites, 0.3)
    for step in range(1, 501):
        h = kinetic + np.diag(potential - mu - g * density / 2)
        energy, u, v = bdg_solve(h, pair)
        n_site, F_site = bdg_averages(energy, u, v, kT)
        new_density, new_pair = n_site / a, g * F_site / a
        diff = max(np.max(abs(new_density - density)), np.max(abs(new_pair - pair)))
        density, pair = new_density, new_pair
        if diff < 1e-10:
            break
    assert diff < 1e-9
    h = kinetic + np.diag(potential - mu - g * density / 2)
    return density, pair, h, step


n_uni, D_uni, h_uni, steps_uni = solve_ring(np.zeros(sites))
k = 2 * np.pi * index / length
band = 2 * hop * (1 - np.cos(k * a))


def momentum_equations(x):
    xi = band - mu - g * x[0] / 2
    E = np.sqrt(xi**2 + x[1]**2)
    th = np.tanh(E / (2 * kT))
    return [np.sum(1 - xi / E * th) / length - x[0],
            g * np.sum(th / (2 * E)) / length - 1]


sol = root(momentum_equations, [0.36, 0.3], tol=1e-12)
n_k, D_k = sol.x[0], abs(sol.x[1])
assert np.max(np.abs(momentum_equations(sol.x))) < 1e-9
assert np.max(abs(n_uni - n_k)) < 1e-7 and np.max(abs(D_uni - D_k)) < 1e-7

xi_k = band - mu - g * n_k / 2
E_k = np.sqrt(xi_k**2 + D_k**2)
j0 = int(np.argmin(E_k[:sites // 2]))
u2, v2 = (1 + xi_k[j0] / E_k[j0]) / 2, (1 - xi_k[j0] / E_k[j0]) / 2
E_u, u_u, v_u = bdg_solve(h_uni, D_uni)
assert np.allclose(E_u, np.sort(E_k), atol=1e-6)
assert abs(np.sum(v_u[:, 0]**2) - v2) < 1e-6
assert abs(np.sum(u_u[:, 0] * v_u[:, 0]) - D_k / (2 * E_k[j0])) < 1e-6

barrier = barrier_height * np.exp(-distance**2 / (2 * barrier_width**2))
n_bar, D_bar, h_bar, steps_bar = solve_ring(barrier)
E_b, u_b, v_b = bdg_solve(h_bar, D_bar)
low_partner = np.concatenate([-v_b[:, 0], u_b[:, 0]])
H_bar = bdg_matrix(h_bar, D_bar)
E_partner = low_partner @ H_bar @ low_partner
assert np.max(abs(H_bar @ low_partner + E_b[0] * low_partner)) < 1e-9
far = sites // 2
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr = const.physical_constants['Bohr radius'][0] / const.angstrom

print("Three-site tests (dimensionless energies)")
print(f"many-body levels compared: {len(levels)}, largest error {err_levels:.1e}")
print(f"largest error of density {err_density:.1e}, of pair average {err_pair:.1e}")
print(f"Zeeman case, two components: largest |E_i + E_-i| = {asymmetry:.3f}")
print(f"four components with spin mixing: partner residual {err_full:.1e}")
print(f"zero modes in the tuned two-site case: {zero_modes}")
print(f"free-energy gradient at self-consistency {grad_sc:.1e}")
print(f"free-energy gradient with pair field times 0.8: {grad_off:.4f}")
print(f"grand potential: mean field {omega_trial:.5f}, exact {omega_exact:.5f}")
print("Ring parameters")
print(f"length {length:.0f} angstrom, spacing {a:.1f} angstrom, sites {sites}")
print(f"hopping hbar^2/(2 m a^2) = {hop:.4f} eV")
print(f"g = {g:.1f} eV angstrom, mu = {mu:.2f} eV, kT = {kT:.3f} eV")
print(f"barrier height {barrier_height:.1f} eV, width {barrier_width:.1f} angstrom")
print("Uniform ring")
print(f"iterations {steps_uni}")
print(f"density: real space {n_uni[0]:.6f}, momentum {n_k:.6f} per angstrom")
print(f"pair potential: real space {D_uni[0]:.6f}, momentum {D_k:.6f} eV")
print(f"Hartree field {-g * n_k / 2:.5f} eV")
print(f"lowest mode: index {j0}, k = {k[j0]:.5f} per angstrom")
print(f"  band energy {band[j0]:.5f} eV, xi = {xi_k[j0]:.5f} eV")
print(f"  E = {E_k[j0]:.5f} eV")
print(f"  integrated |u|^2 = {u2:.5f}, |v|^2 = {v2:.5f}")
print(f"  integrated u v* = {D_k / (2 * E_k[j0]):.5f}")
print(f"density in atomic units {n_k * bohr:.6f} per bohr")
print(f"pair potential in atomic units {D_k / hartree:.6f} hartree")
print("Ring with barrier")
print(f"iterations {steps_bar}")
print("distance (angstrom), density (1/angstrom), pair potential (eV)")
for i in (0, 2, 4, 6, 10, 20, far):
    print(f"  {distance[i]:4.0f}  {n_bar[i]:.5f}  {D_bar[i]:.5f}")
print(f"ratio centre/far: density {n_bar[0] / n_bar[far]:.4f}, "
      f"pair potential {D_bar[0] / D_bar[far]:.4f}")
print(f"lowest excitation {E_b[0]:.5f} eV, partner {E_partner:.5f} eV")
print(f"its integrated |u|^2 = {np.sum(u_b[:, 0]**2):.5f}, "
      f"|v|^2 = {np.sum(v_b[:, 0]**2):.5f}")
print(f"electrons on ring: uniform {n_uni.sum() * a:.4f}, "
      f"with barrier {n_bar.sum() * a:.4f}")
print("all assertions hold")
```

Output:

```
Three-site tests (dimensionless energies)
many-body levels compared: 64, largest error 7.1e-15
largest error of density 4.2e-15, of pair average 2.3e-16
Zeeman case, two components: largest |E_i + E_-i| = 0.632
four components with spin mixing: partner residual 4.6e-15
zero modes in the tuned two-site case: 2
free-energy gradient at self-consistency 1.1e-10
free-energy gradient with pair field times 0.8: 0.0140
grand potential: mean field -1.56788, exact -1.99498
Ring parameters
length 120 angstrom, spacing 1.0 angstrom, sites 120
hopping hbar^2/(2 m a^2) = 3.8100 eV
g = 4.0 eV angstrom, mu = 0.50 eV, kT = 0.010 eV
barrier height 1.0 eV, width 2.0 angstrom
Uniform ring
iterations 50
density: real space 0.359249, momentum 0.359249 per angstrom
pair potential: real space 0.341211, momentum 0.341211 eV
Hartree field -0.71850 eV
lowest mode: index 11, k = 0.57596 per angstrom
  band energy 1.22932 eV, xi = 0.01083 eV
  E = 0.34138 eV
  integrated |u|^2 = 0.51586, |v|^2 = 0.48414
  integrated u v* = 0.49975
density in atomic units 0.190106 per bohr
pair potential in atomic units 0.012539 hartree
Ring with barrier
iterations 50
distance (angstrom), density (1/angstrom), pair potential (eV)
     0  0.04546  0.18783
     2  0.11606  0.29828
     4  0.33149  0.41086
     6  0.38698  0.31480
    10  0.37048  0.35760
    20  0.35865  0.34438
    60  0.35925  0.34119
ratio centre/far: density 0.1265, pair potential 0.5505
lowest excitation 0.34758 eV, partner -0.34758 eV
its integrated |u|^2 = 0.40852, |v|^2 = 0.59148
electrons on ring: uniform 43.1098, with barrier 41.4438
all assertions hold
```
